# Thurmond–Struthers condition for retrograde solubility: solution key

## Question

A semiconductor A contains an impurity B. The A-rich solid is in equilibrium with a liquid mixture of A and B at fixed pressure. Let $x_l$ and $x_s$ be the mole fractions of B in the liquid and in the A-rich solid.

(a) Derive the liquidus $x_l(T)$ for an ideal liquid. (4 marks)

(b) Derive the distribution coefficient $k = x_s/x_l$ as a function of temperature. (3 marks)

(c) Find the composition, the temperature and the height of the maximum of the solidus $x_s(T)$. (7 marks)

(d) Find the condition for retrograde solubility, which means that the solubility of B in solid A has its maximum above the eutectic temperature. (6 marks)

(e) Bound the error made by neglecting $x_s$ in the chemical potential of solid A. (3 marks)

(f) Evaluate the results for the model system below. (6 marks)

The model system is a metal impurity B in an elemental semiconductor A, the roles that gold and silicon have in gold-doped silicon. All its parameters are assumed, so the numbers obtained in (f) belong to the model and are not data for gold or silicon.

| Assumed parameter | Symbol | Value |
|---|---|---|
| melting temperature of A | $T_m$ | 1700 K |
| enthalpy of fusion of A | $\Delta H_m$ | 50 kJ/mol |
| melting temperature of B | $T_B$ | 1300 K |
| enthalpy of fusion of B | $\Delta H_B$ | 12 kJ/mol |
| enthalpy of transfer of B from liquid to solid A | $\Delta H_s$ | 150 kJ/mol |
| prefactor of the distribution coefficient | $k_\infty$ | 0.8 |
| density of lattice sites in A | $N_0$ | 5 × 10²² cm⁻³ |

## Premises and conventions

$T$ is the absolute temperature and $R$ the molar gas constant. Superscripts $l$ and $s$ denote liquid and solid, and a superscript 0 denotes a pure substance.

1. The liquid is ideal:
$$\mu_A^l=\mu_A^{l,0}+RT\ln(1-x_l),\qquad \mu_B^l=\mu_B^{l,0}+RT\ln x_l .$$

2. The A-rich solid is a dilute solution that obeys Henry's law,
$$\mu_B^s=\mu_B^{\infty}+RT\ln x_s ,$$
where $\mu_B^\infty$ depends on $T$ but not on $x_s$. The Gibbs–Duhem relation then gives $\mu_A^s=\mu_A^{s,0}+RT\ln(1-x_s)$. Since $x_s\ll1$, the term $RT\ln(1-x_s)$ is set to zero in parts (a) to (d). Part (e) restores it.

3. Three enthalpy differences are positive and independent of temperature:
$$\Delta H_m=h_A^{l,0}-h_A^{s,0},\qquad \Delta H_B=h_B^{l,0}-h_B^{s,0},\qquad \Delta H_s=h_B^{\infty}-h_B^{l,0}.$$
Here $h_B^\infty$ is the partial molar enthalpy of B in the dilute solid. An ideal liquid has no enthalpy of mixing, so $h_B^{l,0}$ is also the partial molar enthalpy of B in the liquid mixture.

4. The other solid phase is pure B, and no compound of A and B forms.

## (a) Liquidus

Equilibrium requires that A has the same chemical potential in both phases. With $\ln(1-x_s)$ set to zero,
$$\mu_A^{s,0}=\mu_A^{l,0}+RT\ln(1-x_l).$$

Define the Gibbs energy of fusion $\Delta G_m=\mu_A^{l,0}-\mu_A^{s,0}$. Then
$$\ln(1-x_l)=-\frac{\Delta G_m}{RT}.$$

The Gibbs–Helmholtz equation reads
$$\frac{d}{dT}\left(\frac{\Delta G_m}{T}\right)=-\frac{\Delta H_m}{T^2}.$$

At $T_m$ pure solid A and pure liquid A coexist, so $\Delta G_m(T_m)=0$. Integration from $T_m$ to $T$ with constant $\Delta H_m$ gives
$$\frac{\Delta G_m}{T}=\Delta H_m\left(\frac1T-\frac1{T_m}\right).$$

The liquidus is therefore
$$\boxed{\,1-x_l=\exp\left[-\frac{\Delta H_m}{R}\left(\frac1T-\frac1{T_m}\right)\right]\,}$$

At $T=T_m$ this gives $x_l=0$. On cooling, the exponential falls, so $x_l$ rises.

## (b) Distribution coefficient

B must also have the same chemical potential in both phases:
$$\mu_B^\infty+RT\ln x_s=\mu_B^{l,0}+RT\ln x_l .$$

With $\Delta G_s=\mu_B^\infty-\mu_B^{l,0}$ this becomes
$$\ln k=\ln\frac{x_s}{x_l}=-\frac{\Delta G_s}{RT}.$$

The Gibbs–Helmholtz equation for $\Delta G_s$, integrated with constant $\Delta H_s$, gives $\Delta G_s/T=\Delta H_s/T-\Delta S_s$. The integration constant $\Delta S_s$ is the entropy of transfer that belongs to $\Delta H_s$. Hence
$$\boxed{\,k=k_\infty\exp\left(-\frac{\Delta H_s}{RT}\right),\qquad k_\infty=\exp\left(\frac{\Delta S_s}{R}\right)\,}$$

Because $\Delta H_s>0$, $k$ falls on cooling.

## (c) Maximum of the solidus

The solidus is $x_s=k\,x_l$. On cooling, $k$ falls while $x_l$ rises, and the maximum lies where the two relative changes cancel.

**Derivative.** Use $u=1/T$ as the variable, so that cooling means increasing $u$. The liquidus gives
$$\frac{dx_l}{du}=\frac{\Delta H_m}{R}(1-x_l).$$

With $\ln x_s=\ln k_\infty-\Delta H_s u/R+\ln x_l$ it follows that
$$\frac{d\ln x_s}{du}=-\frac{\Delta H_s}{R}+\frac{\Delta H_m}{R}\,\frac{1-x_l}{x_l}.$$

**Composition.** The derivative vanishes where
$$x_l\,\Delta H_s=(1-x_l)\,\Delta H_m .$$

Solving for $x_l$ gives the liquid composition at the stationary point:
$$\boxed{\,x_l^*=\frac{\Delta H_m}{\Delta H_m+\Delta H_s}\,}$$

The condition has a direct meaning. Let one mole of liquid pass into the solid, with both phases so large that their compositions stay fixed. The B atoms absorb the enthalpy $x_l\Delta H_s$, and the A atoms release $(1-x_l)\Delta H_m$. At the stationary point the two amounts are equal.

**Nature of the stationary point.** A second differentiation gives
$$\frac{d^2\ln x_s}{du^2}=-\left(\frac{\Delta H_m}{R}\right)^2\frac{1-x_l}{x_l^2}<0 .$$

The first derivative thus decreases strictly with $u$. It tends to $+\infty$ at $T_m$, where $x_l\to0$. If the formula is continued to $T\to0$, where $x_l\to1$, it tends to $-\Delta H_s/R<0$. It therefore has exactly one zero, and this zero is a maximum of $x_s$.

**Temperature.** At the maximum
$$1-x_l^*=\frac{\Delta H_s}{\Delta H_m+\Delta H_s}.$$

Inserting this in the liquidus and taking the logarithm gives
$$\boxed{\,\frac1{T^*}=\frac1{T_m}+\frac{R}{\Delta H_m}\ln\left(1+\frac{\Delta H_m}{\Delta H_s}\right)\,}$$

The logarithm is positive, so $T^*<T_m$.

**Height.** Let $r=\Delta H_s/\Delta H_m$ and $k_m=k(T_m)$. Then $x_l^*=1/(1+r)$, and the expression for $T^*$ gives
$$k(T^*)=k_m\exp\left[-r\ln\left(1+\frac1r\right)\right]=k_m\left(\frac{r}{1+r}\right)^r .$$

The product $k(T^*)\,x_l^*$ is
$$\boxed{\,x_s^{\max}=k_m\,\frac{r^{\,r}}{(1+r)^{1+r}}\,}$$

## (d) Condition for retrograde solubility

The maximum found in (c) belongs to the phase diagram if solid A and liquid coexist at $T^*$. This requires $T^*$ to lie above the eutectic temperature $T_E$.

**Eutectic point.** The argument of part (a), applied to pure solid B and the ideal liquid, gives the liquidus of B:
$$x_l=\exp\left[-\frac{\Delta H_B}{R}\left(\frac1T-\frac1{T_B}\right)\right].$$

At $T_E$ the same liquid is in equilibrium with both solids. Adding the two liquidus equations gives
$$\exp\left[-\frac{\Delta H_m}{R}\left(\frac1{T_E}-\frac1{T_m}\right)\right]+\exp\left[-\frac{\Delta H_B}{R}\left(\frac1{T_E}-\frac1{T_B}\right)\right]=1 .$$

Both terms increase strictly with temperature. Their sum tends to 0 for $T\to0$. At the lower of the two melting temperatures one term equals 1 and the other is positive, so the sum exceeds 1. There is thus one solution, and it lies below both melting temperatures. The liquid composition at this point is called $x_E$.

**Solubility below the eutectic.** For $T<T_E$ solid A is in equilibrium with pure solid B, so
$$\mu_B^\infty+RT\ln x_s=\mu_B^{s,0}.$$

Writing $\mu_B^{s,0}=\mu_B^{l,0}-\Delta G_B$, with $\Delta G_B$ the Gibbs energy of fusion of B, gives
$$x_s=k(T)\exp\left[-\frac{\Delta H_B}{R}\left(\frac1T-\frac1{T_B}\right)\right],\qquad \frac{d\ln x_s}{du}=-\frac{\Delta H_s+\Delta H_B}{R}<0 .$$

Below $T_E$ the solubility therefore rises with temperature. At $T_E$ the exponential equals $x_E$, so this branch joins the solidus $x_s=k\,x_l$ continuously.

**Two cases.**

- If $T^*>T_E$, the solubility rises on heating up to $T_E$, continues to rise up to $T^*$, and then falls to zero at $T_m$. The maximum lies above the eutectic temperature, and the solubility is retrograde.
- If $T^*\le T_E$, the solidus falls on heating throughout the range from $T_E$ to $T_m$. The maximum lies at $T_E$, and the solubility is not retrograde.

On the liquidus of A, $x_l$ decreases with temperature, so $T^*>T_E$ means the same as $x_l^*<x_E$. Inserting $x_l^*$ and solving for $\Delta H_s$ gives three equivalent forms of the condition:
$$\boxed{\,T^*>T_E\iff\frac{\Delta H_m}{\Delta H_m+\Delta H_s}<x_E\iff\Delta H_s>\Delta H_m\,\frac{1-x_E}{x_E}\,}$$

The equation for $T_E$ contains neither $\Delta H_s$ nor $k_\infty$. The right-hand side of the last form is thus a fixed threshold for given fusion data of A and B. The prefactor $k_\infty$ scales the height of the solidus but does not enter the condition.

## (e) Effect of the neglected term

Let $a=\exp[-(\Delta H_m/R)(1/T-1/T_m)]$, so that $0<a<1$ below $T_m$. With $RT\ln(1-x_s)$ restored, the equilibrium of A reads
$$1-x_l=a\,(1-x_s).$$

Inserting $x_s=k\,x_l$ and solving gives
$$x_l=\frac{1-a}{1-ak},\qquad x_s=\frac{k(1-a)}{1-ak}.$$

The solidus used in (c) is $k(1-a)$. For $k_m<1$, the relative amount by which the restored term raises it is
$$\frac{1}{1-ak}-1=\frac{ak}{1-ak}<\frac{k_m}{1-k_m},$$
because $a<1$ and $k<k_m$ below $T_m$. This bound holds at every temperature at which solid A and liquid coexist.

## (f) Numerical illustration

**Maximum.** The ratio of enthalpies is $r=$ 3.00, and the liquid composition at the maximum is
$x_l^*=$ 0.250.

The second term in the formula for $1/T^*$ is 4.78 × 10⁻⁵ K⁻¹, and $1/T_m$ is 5.88 × 10⁻⁴ K⁻¹. Their sum gives
$T^*=$ 1572 K.

The distribution coefficient at the melting temperature is $k_m=$ 1.97 × 10⁻⁵. The height of the maximum is
$x_s^{\max}=$ 2.08 × 10⁻⁶.

If each B atom occupies one lattice site, the concentration is $N=x_sN_0$. The largest equilibrium concentration of B is then 1.04 × 10¹⁷ cm⁻³.

**Eutectic.** Numerical solution of the eutectic equation gives $T_E=$ 1122 K and $x_E=$ 0.838. Hence $T^*>T_E$ and $x_l^*<x_E$, so the solubility is retrograde. The threshold for $\Delta H_s$ is 9.64 kJ/mol, and the assumed value lies above it.

**Solidus.** The formulas of (a) and (b) give the following points, two of them at the chosen temperatures 1300 K and 1650 K.

| $T$ (K) | $x_l$ | $k$ | $x_s$ | $N$ (cm⁻³) |
|---|---|---|---|---|
| 1122 ($T_E$) | 0.838 | 8.31 × 10⁻⁸ | 6.96 × 10⁻⁸ | 3.48 × 10¹⁵ |
| 1300 | 0.663 | 7.52 × 10⁻⁷ | 4.99 × 10⁻⁷ | 2.49 × 10¹⁶ |
| 1572 ($T^*$) | 0.250 | 8.31 × 10⁻⁶ | 2.08 × 10⁻⁶ | 1.04 × 10¹⁷ |
| 1650 | 0.102 | 1.43 × 10⁻⁵ | 1.45 × 10⁻⁶ | 7.26 × 10¹⁶ |

**Neglected term.** The bound of part (e) is $k_m/(1-k_m)=$ 1.97 × 10⁻⁵.

**Consequence for doping.** A crystal saturated with B at $T^*$ and cooled to $T_E$ without loss of B contains 29.8 times the equilibrium concentration at $T_E$. In this model the highest equilibrium doping is reached at $T^*$, and the crystal becomes supersaturated on cooling from there.